# How large is the Mott density for donors in GaAs?

**Question.** A GaAs layer grown by chemical vapour deposition contains shallow donors. Its electron mass is $0.067\,m_e$ and its relative permittivity is 12.9. At what donor density does conduction become metallic, how does that density scale with the material parameters, and where does it fall in a layer whose doping is graded?

**Answer.** The Mott criterion places the transition near $1.7\times10^{16}\ \mathrm{cm^{-3}}$. "Metallic" means here that the conductivity tends to a nonzero value as the temperature goes to zero; in an insulator it tends to zero. The criterion is

$$n_c^{1/3}a=0.26, \qquad (1)$$

where $a$ is the donor Bohr radius. The number 0.26 is an empirical convention. A screening model explains its order of magnitude, but does not fix it.

**The length that sets the scale**

Take one isotropic parabolic conduction valley with mass $m$, and a donor charge $+e$ in a medium of permittivity $\epsilon$. For an $s$ state, the radial function $u=r\psi$ obeys

$$-\frac{\hbar^2}{2m}u''-\frac{e^2}{4\pi\epsilon r}u=Eu .$$

Try $u=re^{-r/a}$, which has no node and is therefore the ground state if it solves the equation. Two derivatives give $u''=[1/a^2-2/(ar)]u$. The terms in $1/r$ cancel if $\hbar^2/(ma)=e^2/(4\pi\epsilon)$, and the constant terms give the energy:

$$a=\frac{4\pi\epsilon\hbar^2}{me^2},\qquad E_b=-E=\frac{\hbar^2}{2ma^2}.$$

For GaAs $a=10.19$ nm and $E_b=5.48$ meV. (The permittivity 12.9 is the room-temperature value. With the low-temperature value, about 12.4, $E_b=5.93$ meV and the critical density below rises to $1.87\times10^{16}\ \mathrm{cm^{-3}}$, so its second digit is already uncertain.) With $a=10.19\times10^{-7}$ cm, Eq. (1) becomes

$$n_c=\left(\frac{0.26}{10.19\times10^{-7}\ \mathrm{cm}}\right)^3=1.66\times10^{16}\ \mathrm{cm^{-3}}=1.66\times10^{22}\ \mathrm{m^{-3}}.$$

The mean spacing $n_c^{-1/3}$ is 39.2 nm, nearly four Bohr radii. Since $a\propto\epsilon/m$, the density scales as $n_c\propto(m/\epsilon)^3$ at a fixed constant. A mass larger by 1% raises $n_c$ by 3%. A light mass and a large permittivity make the donor orbit wide, so few donors suffice.

**Why the constant is of order one quarter**

Suppose that the electrons already form a degenerate gas. Does their screening leave a donor able to bind one of them?

With two spins, $n=k_F^3/(3\pi^2)$ and $\mu=\hbar^2k_F^2/(2m)$. Dividing $dn/dk_F$ by $d\mu/dk_F$ gives $dn/d\mu=mk_F/(\pi^2\hbar^2)$. A slowly varying potential $\phi$ attracts an extra electron density $(dn/d\mu)e\phi$, to first order. Poisson's equation around the donor is then

$$\nabla^2\phi=k^2\phi-\frac{e}{\epsilon}\delta(\mathbf r),\qquad k^2=\frac{e^2}{\epsilon}\frac{dn}{d\mu},$$

with solution $\phi=e\,e^{-kr}/(4\pi\epsilon r)$. Using $me^2/(\epsilon\hbar^2)=4\pi/a$ and $k_F=(3\pi^2n)^{1/3}$,

$$k^2=\frac{4k_F}{\pi a}=\frac4a\left(\frac{3n}{\pi}\right)^{1/3}. \qquad (2)$$

Now measure length in $a$ and energy in $\hbar^2/(ma^2)=2E_b$, and write $\kappa=ka$. The electron's potential energy is $-e^{-\kappa r}/r$. For the trial state $\psi=\sqrt{\alpha^3/\pi}\,e^{-\alpha r}$, the kinetic energy is $\frac12\int|\nabla\psi|^2d^3r=\alpha^2/2$. The potential energy is

$$-4\alpha^3\int_0^\infty re^{-(2\alpha+\kappa)r}dr=-\frac{4\alpha^3}{(2\alpha+\kappa)^2}.$$

The total is negative when $(2\alpha+\kappa)^2<8\alpha$, that is, when $\kappa<\sqrt{8\alpha}-2\alpha$. The right side is largest where $\sqrt{2/\alpha}=2$, at $\alpha=1/2$, and there it equals 1. The trial state therefore binds for $\kappa<1$. Setting $\kappa=1$ in Eq. (2) gives

$$n^{1/3}a=\frac14\left(\frac{\pi}{3}\right)^{1/3}=0.2539,\qquad n=1.55\times10^{16}\ \mathrm{cm^{-3}}.$$

This is close to the conventional constant. At $n_c$ itself the screening length $1/k$ is 10.07 nm, almost equal to $a$.

**Why this does not fix the constant**

A trial energy lies above or at the true ground-state energy, so the true bound state can survive to larger $\kappa$. At its threshold the energy is zero and

$$u''=-\frac{2}{r}e^{-\kappa r}u,\qquad u(0)=0.$$

Far out the right side vanishes and $u$ becomes a straight line. A falling line crosses zero, which signals a bound state; a rising line without an earlier node signals none. The threshold has zero outer slope, and numerical integration places it at $\kappa=1.1906$. By Eq. (2), the constant grows as $\kappa^2$ and the density as $\kappa^6$:

$$n^{1/3}a=0.2539\times1.1906^2=0.360,\qquad n=4.4\times10^{16}\ \mathrm{cm^{-3}}.$$

Thus a 19% change in $\kappa$ multiplies the density by 2.8. At the conventional $n_c$, this model still has a bound state, with a binding energy of only 0.10 meV. Equation (1) marks the density where the screening length is about one Bohr radius, rather than the complete loss of binding.

*Screening at short distance.* Equation (2) assumes a slowly varying potential. For a static potential of wave vector $q$, first-order perturbation theory sums $1/(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k})$ over occupied states. Doing the angular integral, and dividing by the response at $q\to0$, gives with $x=q/(2k_F)$

$$\mathcal L(x)=\frac1{2x}\int_0^1p\ln\left|\frac{p+x}{p-x}\right|dp
=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .$$

For small $x$, $\mathcal L\approx1-x^2/3$, so screening weakens as $q$ grows. The Fourier component of the donor attraction changes from $4\pi/(q^2+\kappa^2)$ to $4\pi/(q^2+\kappa^2\mathcal L)$. The Fourier transform of $|\psi|^2$ is $[1+q^2/(4\alpha^2)]^{-2}$, so the trial potential energy becomes

$$-\frac2\pi\int_0^\infty\frac{q^2}{q^2+\kappa^2\mathcal L}\left[1+\frac{q^2}{4\alpha^2}\right]^{-2}dq .$$

Optimizing $\alpha$ again raises the trial threshold from 0.254 to 0.293, or $2.4\times10^{16}\ \mathrm{cm^{-3}}$. The true threshold in this potential, from the zero-energy equation, rises likewise from 0.360 to 0.398, or $6.0\times10^{16}\ \mathrm{cm^{-3}}$.

*Exchange.* This enters twice: it strengthens the screening of $\phi$, and it adds a potential of its own for the electron. In donor units, the exchange energy of an electron at the Fermi surface is

$$-\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\frac{4\pi}{|\mathbf k-\mathbf k_F|^2}
=-\frac{k_F}{\pi}\int_0^1p\ln\frac{1+p}{1-p}\,dp=-\frac{k_F}{\pi}.$$

The last integral is 1, as the preceding formula shows for $x\to1$, where $\mathcal L=1/2$. Hence $\mu=k_F^2/2-k_F/\pi$, and $d\mu/dn$ is multiplied by $1-1/(\pi k_F)$. At $n_c$, $k_F=0.804$ in units of $1/a$, the factor is 0.604, and $k^2$ rises by a factor of about 1.65. In general,

$$\kappa^2=\frac{4k_F/\pi}{1-1/(\pi k_F)}=\frac{4k_F^2}{\pi k_F-1}.$$

For $\pi k_F>1$, where $d\mu/dn$ is positive, the derivative vanishes at $k_F=2/\pi$. The minimum is $\kappa=4/\pi=1.273$, already above the binding threshold 1.1906. A particle feeling only $-e\phi$ would therefore be unbound throughout this range. An electron, however, also feels the exchange potential of the induced density. Write $f=1-1/(\pi k_F)$. The induced density is $(dn/d\mu)e\phi$ with exchange included, and it is also the free-gas response to the total potential energy, so that energy is $-e\phi/f=-e^{-\kappa r}/(fr)$. Rescaling $r$ shows that it binds for $\kappa f<1.1906$, where $(\kappa f)^2=4k_F/\pi-4/\pi^2$. The threshold constant rises from 0.360 to 0.463. The local factor $1/f$ overstates the attraction near the donor, but letting exchange fade with $\mathcal L$ still gives 0.462, against 0.398 without exchange. On balance exchange favours binding in this model. Correlation and disorder are also missing, and so is nonlinear screening: at $n_c$, one Bohr radius from the donor, the screened attraction is about as large as the Fermi energy, so the first-order response is only rough there. The spread from 0.25 to 0.46 is a comparison of approximations, not a pair of bounds.

**What temperature does to the meaning**

The Fermi energy at $n_c$ is 3.54 meV, or 41 K. At 4.2 K the screening length is still 10.1 nm, while at 300 K it is 33.5 nm. The longer length does not mean that the electrons are bound at 300 K. The thermal energy, 25.9 meV, far exceeds $E_b$, and the band offers many more thermally accessible states than there are electrons, so most donors are ionized.

Below the transition, treat donors as isolated. With energy measured from the band edge, a nondegenerate gas has $n=N_{\rm band}e^{\mu/k_BT}$, where $N_{\rm band}=2(mk_BT/2\pi\hbar^2)^{3/2}$. A neutral donor has two spin states, so the ratio of neutral to ionized donors is $2e^{(\mu+E_b)/k_BT}$. Without acceptors the ionized density equals $n$. Eliminating $\mu$ gives

$$\frac{n^2}{N-n}=\frac{N_{\rm band}}2e^{-E_b/k_BT}.$$

For $N=10^{16}\ \mathrm{cm^{-3}}$, the ionized fraction is about $10^{-4}$ at 4.2 K and 0.95 at 300 K. The sample lies below $n_c$, yet it conducts well at room temperature. So close to $n_c$ the isolated-donor energy is only a guide, and the low-temperature fraction is the more sensitive to it. Both numbers count only the donor ground state and no acceptors. Counting the second hydrogenic shell would give 0.83 at 300 K, and acceptors at 0.3 of the donor density lower the free-electron fraction at 4.2 K to about $2\times10^{-8}$.

**Where the transition lies in a graded layer**

Let a thick plateau with $N_0=10^{17}\ \mathrm{cm^{-3}}$ end at $z=0$. The donor flow is then ramped down over 1500 nm of growth, up to the surface, so that $N(z)=N_0e^{-z/L}$ with $L=200$ nm. Take all donors as active and uncompensated. Setting $N=n_c$ gives

$$z_c=L\ln\frac{N_0}{n_c}=200\ \mathrm{nm}\times\ln\frac{10^{17}}{1.66\times10^{16}}=359\ \mathrm{nm}.$$

The criterion makes the material below this plane metallic. Changing the constant from $c_1$ to $c_2$ shifts the plane by $-3L\ln(c_2/c_1)$. The constants 0.254 and 0.360 put it at 373 and 164 nm. The constants 0.398 and 0.462 put it at 104 and 13 nm. The logarithm softens the cubic sensitivity, but the spread among the models is still between $L$ and $2L$. The low-temperature permittivity alone moves the plane from 359 to 335 nm.

*Diffusion.* With a constant diffusivity $D$, the exponential obeys $\partial N/\partial t=DN''=DN/L^2$. Away from the plateau and the surface it is therefore multiplied by $e^{Dt/L^2}$, which moves the edge outward by $Dt/L$. If $\sqrt{Dt}=L/10$, the shift is $L/100$, or 2 nm.

*Charge spill.* At zero temperature $E_F-e\phi$ is uniform, and $\phi''=-(e/\epsilon)(N-n)$. Therefore $n-N=(\epsilon/e^2)E_F''$. To leading order $E_F\propto N^{2/3}$, so $E_F''=4E_F/(9L^2)$. Since $k^2=3e^2n/(2\epsilon E_F)$,

$$\frac{n-N}{N}=\frac{2}{3(kL)^2}=\frac23\left(\frac{10.07}{200}\right)^2=0.17\%.$$

Donor graininess matters more: the density falls by 18% over one mean spacing. The calculated plane should not be read as sharper than a few tens of nanometres.

*The surface.* Let depletion reach down to $z_d$, where the donor density is $N_d$, and let $W$ be the depleted width. Integrating Poisson's equation twice gives the voltage

$$V=\frac e\epsilon N_d\int_0^W(W-s)e^{-s/L}ds=\frac e\epsilon N_dL\left[W-L+Le^{-W/L}\right].$$

Depletion down to 359 nm would need 4.4 V. A rough surface band bending of 0.7 V depletes only to 652 nm, where $N=3.8\times10^{15}\ \mathrm{cm^{-3}}$, and leaves the metallic edge intact. A residual donor background of $10^{14}\ \mathrm{cm^{-3}}$ would account for about 0.05 V over that width, a small correction.

**Beside real layers**

Measured transitions in n-type GaAs lie at roughly $10^{16}\ \mathrm{cm^{-3}}$, the same order as this estimate. The 200 nm decay represents a deliberate ramp; an abrupt doping step can be much narrower. If the decay length approaches the 39 nm donor spacing, a local density no longer defines the edge well.

Real layers also contain acceptors. If their density is 0.3 of the donor density, and Eq. (1) is applied to the net electron density, the required donor density becomes $n_c/0.7=2.4\times10^{16}\ \mathrm{cm^{-3}}$. The edge moves from 359 to 288 nm with the donor profile held fixed. This counts the missing electrons but not the added disorder, so a low-temperature conductivity measurement is needed to locate the transition in a particular layer. The numerical output below gives the main values used here.

## Computed values

```
Electron mass ratio: 0.067
Relative permittivity: 12.9
Mott constant (empirical): 0.26
Donor Bohr radius a: 10.19 nm
Donor binding energy: 5.48 meV
Critical density n_c: 1.66e+16 cm^-3
n_c in SI: 1.66e+22 m^-3
n_c factor for 1% more mass: 1.030
Mean donor spacing at n_c: 39.2 nm
Fermi energy at n_c: 3.54 meV
Fermi temperature at n_c: 41.1 K
Screening length, T=0: 10.07 nm
Screening length, 4.2 K: 10.11 nm
Screening length, 300 K: 33.5 nm
k a at n_c: 1.012
Constant, 1s trial: 0.2539
Density, 1s trial: 1.55e+16 cm^-3
k a at true unbinding: 1.1906
Constant, true unbinding: 0.3599
Density, true unbinding: 4.41e+16 cm^-3
Screened binding left at n_c: 0.10 meV
Constant, 1s trial + Lindhard: 0.293
Density, 1s trial + Lindhard: 2.37e+16 cm^-3
k_F a at n_c: 0.804
Exchange factor on dmu/dn: 0.604
Exchange factor on k^2: 1.65
Least k a with exchange: 1.273
Thermal energy at 300 K: 25.9 meV
Donor density for ionization: 1.0e+16 cm^-3
Ionized fraction, 4.2 K: 9.8e-05
Ionized fraction, 300 K: 0.95
Plateau donor density N0: 1.0e+17 cm^-3
Decay length L: 200 nm
Graded thickness: 1500 nm
Metallic edge, constant 0.26: 359 nm
Metallic edge, 1s trial: 373 nm
Metallic edge, true unbinding: 164 nm
Density drop over one spacing: 18 %
Charge spill at edge: 0.17 %
Surface band bending: 0.7 V
Voltage to deplete to edge: 4.4 V
Depletion reaches down to z: 652 nm
Depleted width: 848 nm
Donor density at that z: 3.8e+15 cm^-3
Residual background: 1.0e+14 cm^-3
Voltage from background: 0.05 V
Acceptor to donor ratio: 0.3
Donors needed, compensated: 2.37e+16 cm^-3
Metallic edge, compensated: 288 nm
```
